# Solution key: rotational invariance and the quadratic flexural branch

**Problem.** Atoms of mass $M$ form a flat, unstressed honeycomb sheet with bond length $d$. Their out-of-plane displacements $z_i$ have the harmonic energy

$$E=\tfrac12\sum_{\text{pairs}}\varphi_{ij}(z_i-z_j)^2 ,$$

each pair counted once, so that a positive $\varphi$ is a restoring constant.

1. Find the condition that rotational invariance puts on the constants.
2. Derive the long-wave law of the acoustic flexural branch ZA.
3. Solve the model with two shells of neighbours in closed form.
4. Evaluate it and compare it with the general law.
5. Find the long-wave bending law of an armchair carbon nanotube, test two ways of folding the constants onto it, and find its twisting branch.

**Data.** The mass is $M$ = 12.011 amu. The model parameters are assumed: $d$ = 1.4 Å and nearest-neighbour constant $\varphi_1$ = 100 N/m. All numerical results below belong to this model.

## 1. The condition

Rotate the sheet rigidly by a small angle $\theta$ about an in-plane axis. An atom at distance $x$ from the axis gets $z=\theta x$ and an in-plane shift $-\theta^2x/2$, up to higher orders. The energy must not change.

At order $\theta^2$ the in-plane shift contributes through the stress, which is zero. Its own harmonic energy is of order $\theta^4$, and reflection in the sheet forbids a harmonic coupling between $z$ and in-plane shifts. The tilt energy per atom must therefore vanish by itself:

$$\frac{\theta^2}{4}\sum_{\mathbf R}\varphi(\mathbf R)\,R_x^2=\frac{\theta^2}{8}\sum_{\mathbf R}\varphi(\mathbf R)\,R^2=0 .$$

The sum runs over all neighbours of one atom. The first equality uses the threefold symmetry of each shell.

The first four shells contain 3, 6, 3 and 6 atoms at $R^2/d^2=1,3,4,7$. After division by $3d^2$ the condition is

$$\boxed{\varphi_1+6\varphi_2+4\varphi_3+14\varphi_4=0}$$

## 2. The long-wave law

For a wave of wavevector $\mathbf q$, let $S(\mathbf q)=\sum_B\varphi(\mathbf R)e^{i\mathbf q\cdot\mathbf R}$ be the sum over neighbours on the other sublattice, with $S(0)>0$. The acoustic eigenvalue contains $-|S|$.

Threefold symmetry removes the term of $S$ linear in $q$, so its imaginary part starts at $q^3$ and changes $|S|$ at order $q^6$. Up to order $q^4$ one may thus replace $|S|$ by its real part:

$$M\omega^2=\sum_{\mathbf R}\varphi(\mathbf R)\,[1-\cos(\mathbf q\cdot\mathbf R)]+O(q^6).$$

On each shell the averages of $(\mathbf q\cdot\mathbf R)^2$ and $(\mathbf q\cdot\mathbf R)^4$ are $\tfrac12q^2R^2$ and $\tfrac38q^4R^4$. Hence

$$M\omega^2=\frac{q^2}{4}\sum_{\mathbf R}\varphi R^2-\frac{q^4}{64}\sum_{\mathbf R}\varphi R^4+O(q^6).$$

The first term vanishes by part 1. Let $A=3\sqrt3\,d^2/4$ be the area per atom and $\rho=M/A$ the mass per area. With the bending energy $\tfrac12\kappa(\nabla^2z)^2$ per area, a plane wave obeys $\rho\omega^2=\kappa q^4$. Comparison gives, for $\kappa>0$,

$$\boxed{\omega=\sqrt{\kappa/\rho}\;q^2,\qquad \kappa=-\frac1{64A}\sum_{\mathbf R}\varphi R^4}$$

to leading order in $q$.

## 3. The two-shell model

With $\varphi_1$ alone the condition would force $\varphi_1=0$. The smallest nontrivial choice among the nearest shells is therefore $\varphi_1$ and $\varphi_2$, with

$$\varphi_2=-\varphi_1/6 ,$$

which is −16.7 N/m here.

Let $f=\sum_{\boldsymbol\delta}e^{i\mathbf q\cdot\boldsymbol\delta}$ run over the three bonds. The corresponding sum over the six second neighbours is $|f|^2-3$. The two sublattice amplitudes then have the dynamical matrix

$$\begin{pmatrix}D_0&-\varphi_1f\\-\varphi_1f^*&D_0\end{pmatrix},\qquad D_0=3\varphi_1+\varphi_2(9-|f|^2).$$

Its eigenvalues are $D_0\mp\varphi_1|f|$. Inserting $\varphi_2$ makes each a perfect square:

$$M\omega_\mp^2=\frac{\varphi_1}{6}\left(9+|f|^2\mp6|f|\right)=\frac{\varphi_1}{6}(3\mp|f|)^2 .$$

Since $|f|\le3$,

$$\boxed{\omega_{ZA}=\Omega\,(3-|f|),\quad \omega_{ZO}=\Omega\,(3+|f|),\quad \Omega=\sqrt{\frac{\varphi_1}{6M}}}$$

where ZO is the optical flexural branch.

The square also appears in real space:

$$E=\frac{\varphi_1}{12}\sum_i\Big(3z_i-\sum_{j\,\text{next to}\,i}z_j\Big)^2 .$$

In a tilted plane each atom sits at the mean height of its three neighbours, so every bracket is zero.

**Comparison with part 2.** For small $q$, $|f|=3-\tfrac34q^2d^2+O(q^4)$, so

$$\omega_{ZA}=\tfrac34\,\Omega\,d^2q^2+O(q^4).$$

The fourth moment is $3\varphi_1d^4+6\cdot9\,\varphi_2d^4=-6\varphi_1d^4$. The general formula then gives

$$\kappa=\frac{6\varphi_1d^4}{64A}=\frac{\varphi_1d^2}{8\sqrt3},\qquad \sqrt{\kappa/\rho}=\tfrac34\,\Omega\,d^2 ,$$

the same coefficient.

## 4. Numbers

The model has $\Omega$ = 28.9 rad/ps, $\omega_{ZO}(0)=6\Omega$ = 173 rad/ps and $\kappa$ = 0.883 eV.

Take $\mathbf q$ perpendicular to one of the three bonds, and set $b=\sqrt3\,d/2$. Then $f=1+2\cos qb$ is real, and for $qb<2\pi/3$ it is positive, so that

$$\omega_{ZA}=4\Omega\sin^2(qb/2).$$

For contrast, the last column sets $\varphi_2=0$ and keeps $\varphi_1$. This violates the condition and gives $\omega=2\sqrt{\varphi_1/M}\,\sin(qb/2)$. All frequencies are in rad/ps.

| $q$ (nm⁻¹) | closed form | $\sqrt{\kappa/\rho}\,q^2$ | $\varphi_2=0$ |
|---|---|---|---|
| 1 | 0.424 | 0.425 | 8.58 |
| 5 | 10.3 | 10.6 | 42.3 |
| 10 | 37.5 | 42.5 | 80.7 |

The closed form lies below the quadratic law because $\sin x<x$ for $x>0$. Their ratio tends to 1 as $q\to0$. The last column starts linearly, with the spurious speed $\tfrac d2\sqrt{3\varphi_1/M}$ = 8.59 km/s.

## 5. Folding onto a nanotube

Roll the sheet so that one bond direction runs around the tube and the direction of part 4 becomes the axis. The atoms then form rings a distance $b$ apart. The circumference is $3Nd$, with $N$ = 10 assumed, and the radius is $r=3Nd/2\pi$ = 0.668 nm.

### Bending: stretching of the wall

Treat the wall as a membrane with mass $\rho$ per area and an assumed stretching stiffness $C$ = 300 N/m, the axial tension per width and strain when the wall is free to contract sideways. Let the axis be displaced sideways by $w(s)$, with $s$ the coordinate along the tube, and let $\vartheta$ be the azimuth measured from the direction of $w$.

For $kr\ll1$, with $k$ the axial wavevector, each cross-section moves as a whole and stays perpendicular to the bent axis. The wall then has the axial displacement $-r\cos\vartheta\,w'$ and the axial strain $-r\cos\vartheta\,w''$. The energy per length is

$$\tfrac12C\,w''^2\int_0^{2\pi}r^2\cos^2\vartheta\;r\,d\vartheta=\tfrac12\pi Cr^3\,w''^2 ,$$

and the mass per length is $2\pi r\rho$. Hence $2\pi r\rho\,\omega^2=\pi Cr^3k^4$ to leading order in $k$, and

$$\boxed{\omega_{\text{bend}}\simeq r\sqrt{\frac{C}{2\rho}}\;k^2\quad(kr\ll1)}$$

### Folding in fixed Cartesian directions

Assume that each of the two Cartesian displacement components perpendicular to the axis is coupled by the sheet's $\varphi_1$ and $\varphi_2$. Let each ring move sideways as a whole.

An atom has one nearest and two second neighbours in each adjacent ring, and one second neighbour in each next-but-one ring. The folded ring constants per atom are

$$K_1=\varphi_1+2\varphi_2=\tfrac23\varphi_1,\qquad K_2=\varphi_2=-\tfrac16\varphi_1 .$$

They satisfy $K_1+4K_2=0$, the chain form of the condition in part 1. For axial wavevector $k$,

$$M\omega^2=2K_1(1-\cos kb)+2K_2(1-\cos2kb)=4K_1\sin^4(kb/2),$$

$$\omega_{\text{Cart}}=4\Omega\sin^2(kb/2)\simeq\sqrt{\kappa/\rho}\;k^2\quad(kb\ll1).$$

This repeats the law of the flat sheet and is not the bending branch of the tube. Where $\cos\vartheta=0$ the sideways displacement lies in the wall, whereas $\varphi_1$ and $\varphi_2$ describe displacements out of it, and the axial displacements that stretch the wall are left out. The coefficient of $k^2$ in the bending law is larger by the factor $r\sqrt{C/2\kappa}$ = 21.8, which grows with the radius.

**Check of rotation about the axis.** A uniform rotation by $\psi$ displaces every atom by $\psi r$. Its Cartesian components vary as $\cos\vartheta$ and $\sin\vartheta$ around the tube. This is a wave of circumferential wavevector $1/r$, for which $|f|^2=5+4\cos(\pi/N)$. The lowest frequency in this class is

$$\omega_1=\Omega\left[3-\sqrt{5+4\cos(\pi/N)}\right],$$

here 0.948 rad/ps. The long-wave law gives $\sqrt{\kappa/\rho}/r^2$ = 0.951 rad/ps.

The rotation therefore costs at least $\tfrac12M\omega_1^2\psi^2r^2$ per atom, although a rigid rotation of an unstressed tube must cost nothing. Cartesian folding thus gives no twisting branch that starts at zero.

### Twisting: local directions

Now couple radial components with $\varphi_1,\varphi_2$ and tangential components $t_i$ separately, with an assumed nearest-neighbour constant $\tau$ = 200 N/m. A uniform rotation has equal $t_i$ and costs nothing. For a twist wave along the axis,

$$M\omega^2=\tau\,[3-(1+2\cos kb)],$$

$$\boxed{\omega_{\text{twist}}=2\sqrt{\tau/M}\;|\sin(kb/2)|}$$

This branch starts linearly, with speed $b\sqrt{\tau/M}$ = 12.1 km/s. A twist growing along the axis turns successive rings by different angles. It is a strain and not a rigid motion, so invariance does not require the second moment of the tangential constants to vanish.

**Check of sideways translation.** A translation by $w$ has the radial component $w\cos\vartheta$, whose mean square is $w^2/2$. The radial springs alone then cost at least $\tfrac14M\omega_1^2w^2$ per atom, and the tangential springs with $\tau>0$ cannot lower this. Local folding gives the twisting branch but breaks the translation from which bending starts.

**Conclusion.** The flat-sheet condition makes the ZA branch quadratic. The bending branch of the tube is also quadratic, but its coefficient comes from the stretching of the wall and not from the folded constants. Twisting follows from local folding and is linear. Neither folding of these constants satisfies all rigid-motion conditions of the tube.